# Counting charged oxygen vacancies from a flatband shift in hafnia

A capacitor consists of a metal gate, 2.0 nm of hafnia, a thin SiO2 interlayer and a silicon substrate. The gate metal scavenges oxygen: the interlayer thins from 1.0 to 0.5 nm, and oxygen vacancies are left in the hafnia. The flatband voltage $V_{\rm FB}$, which is the gate voltage relative to the silicon at which the silicon bands are flat, changes by $\Delta V=-0.20$ V.

Take the relative permittivity of hafnia as $\kappa=20$, that of the interlayer as $\kappa_i=3.9$, and the temperature as 300 K. Let $z$ be the distance from the gate surface into the oxide, and let $e>0$ be the elementary charge. Assume at first that

- the gate is an ideal conductor;
- the whole shift comes from vacancies of charge $+2e$, with areal density $N$, in a sheet at $z=d=1.0$ nm;
- work functions and all other contributions to $V_{\rm FB}$ are unchanged.

## (a) From charge to voltage

**Question.** Derive the flatband shift caused by the sheet. Explain the role of the interlayer, and extend the result to vacancies distributed through the hafnia.

**Answer.** Let $Q=2eN$ be the sheet charge per area, $F$ the electric field along $+z$, and $D$ the displacement, equal to $\kappa\varepsilon_0F$ in hafnia. Flat bands mean zero field in the silicon, so $D=0$ at its surface. There is no other added charge between the silicon and the sheet, so Gauss's law, $dD/dz=\rho$, gives $D=0$ for all $z>d$. Across the sheet,

$$D(d^+)-D(d^-)=Q\quad\Rightarrow\quad D(d^-)=-Q .$$

Between gate and sheet the field is therefore $F=-Q/(\kappa\varepsilon_0)$, pointing towards the gate, which carries the image charge $-Q$. Since $F=-d\phi/dz$,

$$\phi(d)-\phi(0)=-\int_0^dF\,dz=\frac{Qd}{\kappa\varepsilon_0}.$$

The added field vanishes beyond the sheet, so the silicon is at the potential $\phi(d)$. The gate voltage is measured from the silicon, hence

$$\Delta V=\phi(0)-\phi(d)=-\frac{2eNd}{\kappa\varepsilon_0}. \tag{1}$$

Electrostatics is linear, so this drop adds to the unchanged contributions from work functions and other charges. Positive charge gives a negative shift: the gate must be made more negative to hold all of the image charge and leave none in the silicon. The interlayer thickness is absent because the sheet produces no field there at flatband.

For a charge density $\rho(z)$ in the hafnia, each slice $\rho\,dz$ contributes $-z\rho\,dz/(\kappa\varepsilon_0)$. The sum is

$$\Delta V=-\frac{1}{\kappa\varepsilon_0}\int z\rho(z)\,dz=-\frac{Q\bar z}{\kappa\varepsilon_0},\qquad \bar z=\frac{\int z\rho\,dz}{\int\rho\,dz}.$$

The distance $d$ is thus replaced by the centroid $\bar z$. Charge at the surface of an ideal gate gives no shift, however much of it there is; part (d) shows that this fails for a gate that screens over a finite length. Charge spread uniformly over a film of thickness $T$ has $\bar z=T/2$. Here $T/2=1.0$ nm, so a uniform distribution and the assumed sheet give the same shift for the same $N$. At fixed vacancy density per volume, $N\propto T$ and the shift grows as $T^2$; for a sheet at fixed $d$ it does not depend on $T$.

## (b) The vacancy density

**Question.** Find $N$. Compare it with the number of oxygen sites in a 0.3 nm slab, using a rough hafnia density of 9.7 g/cm³ and a molar mass of 210.5 g/mol. How does $N$ depend on the assumptions?

**Answer.** Equation (1) with $\Delta V<0$ gives

$$N=\frac{\kappa\varepsilon_0|\Delta V|}{2ed}. \tag{2}$$

The charge per area is

$$Q=\frac{20\,(8.854\times10^{-12}\ {\rm F/m})(0.20\ {\rm V})}{1.0\times10^{-9}\ {\rm m}}=3.54\times10^{-2}\ {\rm C/m^2}.$$

Division by $2e=3.204\times10^{-19}$ C gives $N=1.105\times10^{17}$ m⁻², or

$$N\approx1.1\times10^{13}\ {\rm cm^{-2}}.$$

Each formula unit HfO2 has two oxygen sites. Their density is $2(9.7/210.5)N_A=5.55\times10^{22}$ cm⁻³, where $N_A$ is Avogadro's number. A slab of $0.3\times10^{-7}$ cm holds about $1.7\times10^{15}$ sites per cm², so 0.66% of them would be vacant. The inferred density is not excluded by a shortage of sites.

One voltage fixes the combination $Qd/\kappa$. With the other inputs held fixed:

- $d=0.5$ nm gives $2.2\times10^{13}$ cm⁻²;
- $d=2.0$ nm gives $5.5\times10^{12}$ cm⁻²;
- $\kappa=25$ gives $1.4\times10^{13}$ cm⁻²;
- singly positive vacancies give $2.2\times10^{13}$ cm⁻².

Neutral vacancies do not enter (1), so $N$ is not the total number of vacancies.

## (c) Are the charges dense enough to be a sheet?

**Question.** The length $N^{-1/2}$ is 3.0 nm, larger than $d$. Treat the vacancies as independently placed point charges. Find the mean and the rms fluctuation of their potential at the silicon surface, $z=2.5$ nm. For this estimate let hafnia fill the whole half-space beyond an ideal gate.

**Answer.** A charge $2e$ at distance $d$ from the gate has an image $-2e$ at $-d$. At lateral distance $r$ and height $z>d$, the potential relative to the gate is

$$\varphi(r)=C\left[\frac1A-\frac1B\right],\qquad C=\frac{2e}{4\pi\kappa\varepsilon_0},$$

with $A=\sqrt{r^2+a^2}$, $B=\sqrt{r^2+b^2}$, $a=z-d$ and $b=z+d$. The mean is the integral over all positions:

$$\langle\phi\rangle=2\pi NC\int_0^\infty\left(\frac rA-\frac rB\right)dr
=2\pi NC\,[A-B]_0^\infty .$$

At large $r$, $A-B\to0$; at $r=0$ it is $a-b=-2d$. Therefore

$$\langle\phi\rangle=4\pi NCd=\frac{2eNd}{\kappa\varepsilon_0}=0.20\ {\rm V}.$$

This is the sheet result. Wide spacing does not change the mean potential.

For the fluctuation, divide the plane into small patches of area $dS$. Independent placement makes the count in each patch a Poisson number, with variance $N\,dS$, and the counts are independent. Their contributions to the variance add:

$$\sigma^2=N\int\varphi^2\,dS=2\pi NC^2\int_0^\infty r\left(\frac1{A^2}+\frac1{B^2}-\frac2{AB}\right)dr .$$

The first two terms integrate to $\ln A+\ln B$. For the third,

$$\frac{d}{dr}\ln(A+B)=\frac{r/A+r/B}{A+B}=\frac{r}{AB}.$$

The integral is therefore

$$\left[\ln\frac{AB}{(A+B)^2}\right]_0^\infty
=\ln\frac14-\ln\frac{ab}{(a+b)^2}
=\ln\frac{(a+b)^2}{4ab}.$$

Since $a+b=2z$ and $ab=z^2-d^2$,

$$\sigma=C\sqrt{2\pi N\ln\frac{z^2}{z^2-d^2}}. \tag{3}$$

With $e/(4\pi\varepsilon_0)=1.44$ V nm, $C=0.144$ V nm. Also $N=0.1105$ nm⁻², so

$$\sigma=0.144\sqrt{2\pi(0.1105)\ln(6.25/5.25)}\ {\rm V}\approx0.050\ {\rm V}.$$

For $z\gg d$ the logarithm tends to $d^2/z^2$, and $\sigma$ falls as $1/z$. As $z\to d$ the variance $\sigma^2$ diverges logarithmically, because the observation plane then contains the point charges.

The fluctuation at a point is about twice the thermal voltage of 26 mV, so the silicon surface is not at a single potential even when its mean potential is that of flat bands. The potential varies over only a few nanometres along the surface, and its average over a wider patch fluctuates less. A voltage extracted from the total capacitance averages a nonlinear response over the whole surface. It need not equal the shift of the mean potential, and this difference is not calculated here. The true interlayer and silicon permittivities would also alter (3), which gives a size and not a precise prediction.

## (d) A gate that screens over a finite length

**Question.** Replace the ideal gate by a free-electron metal with electron density $n=5\times10^{22}$ cm⁻³, a rough metallic value, and unit background permittivity. Use linear Thomas-Fermi screening to correct $N$.

**Answer.** Let $u(z)$ be the potential in the gate, $z<0$, relative to its deep interior. A potential $u$ lowers the electron energies by $eu$, so the electron density rises by $g\,eu$, where $g=dn/dE$ at the Fermi energy $E_F$. The charge density is $-e^2gu$, and Poisson's equation becomes

$$\varepsilon_0u''=e^2gu\quad\Rightarrow\quad u=u_0e^{z/\lambda},\qquad \lambda^2=\frac{\varepsilon_0}{e^2g}.$$

For free electrons $n\propto E_F^{3/2}$, so $g=3n/(2E_F)$ and

$$\lambda^2=\frac{2\varepsilon_0E_F}{3e^2n}.$$

With the free-electron mass $m$, $E_F=\hbar^2(3\pi^2n)^{2/3}/(2m)=4.95$ eV, which gives $\lambda=0.060$ nm.

The displacement is continuous at the gate surface, where part (a) gives $D=-Q$. In the metal $D=-\varepsilon_0u'(0)=-\varepsilon_0u_0/\lambda$, so $u_0=Q\lambda/\varepsilon_0$. This drop has the same sign as that in the hafnia:

$$|\Delta V|=\frac{Q\lambda}{\varepsilon_0}+\frac{Qd}{\kappa\varepsilon_0}
=\frac{Q(d+\kappa\lambda)}{\kappa\varepsilon_0}. \tag{4}$$

A short length in the metal counts $\kappa$ times over, because the same displacement makes a field $\kappa$ times larger there. The effective distance is $1.0+20(0.0604)=2.21$ nm, and

$$N=\frac{1.105\times10^{13}}{2.21}\ {\rm cm^{-2}}\approx5.0\times10^{12}\ {\rm cm^{-2}}.$$

The estimate has more than halved. Linear screening is consistent here: $u_0=0.20(1.21/2.21)\approx0.11$ V, so $eu_0\ll E_F$. The sharp metal edge is the weaker assumption. The calculated $\lambda$ is shorter than an atomic spacing, and both the size and the sign of the correction depend on how the edge is treated. In self-consistent local-density jellium of the same density, the induced charge is centred about 0.10 nm inside the edge of the positive background if a hard wall confines the electrons there, but about 0.07 nm outside it if they can spill into vacuum. In the second case the correction would be small or of the opposite sign. If the effective length were 0.01 nm, (4) would give $9.2\times10^{12}$ cm⁻². The ideal gate is recovered when $\kappa\lambda\ll d$; the condition $\lambda\ll d$ is not sufficient.

## (e) A change that partly hides the vacancies

**Question.** Return to the ideal gate. Suppose the interface between interlayer and silicon holds a fixed positive charge $Q_f=5\times10^{11}\,e$ per cm², unchanged by scavenging. How does interlayer thinning affect the inference?

**Answer.** At flatband the image of $Q_f$ is also on the gate, so $D=-Q_f$ through both oxide layers. With hafnia thickness $T$ and interlayer thickness $t$, its contribution is

$$V_f=-Q_f\left(\frac{T}{\kappa\varepsilon_0}+\frac{t}{\kappa_i\varepsilon_0}\right).$$

Reducing $t$ by $\delta=0.5$ nm at fixed $T$ changes this by

$$\Delta V_f=+\frac{Q_f\delta}{\kappa_i\varepsilon_0}
=\frac{(8.01\times10^{-4})(0.5\times10^{-9})}{3.9\,(8.854\times10^{-12})}\ {\rm V}
=+11.6\ {\rm mV}.$$

The observed shift is the sum of the two effects. The vacancies must therefore supply $-0.200-0.0116=-0.2116$ V, which raises $N$ to $1.17\times10^{13}$ cm⁻², about 6% above the value in (b). Negative fixed charge would reverse the correction.

## (f) Can the vacancies stay doubly positive?

**Question.** The vacancies exchange electrons with the gate. Consider the neutral and $2+$ states alone, with equal degeneracy. How high must the two-electron level lie above the gate Fermi level if at most 1% of the vacancies are to be neutral at flatband?

**Answer.** Let $x$ be the height of the level above the gate Fermi level, per electron, with the sheet potential included. Moving two electrons from the gate into a vacancy costs $2x$, so the populations obey

$$\frac{P_0}{P_{2+}}=e^{-2x/k_BT}.$$

For $P_0=0.01$ and $P_{2+}=0.99$,

$$x=\frac{k_BT}{2}\ln99=\frac{0.02585\ {\rm eV}}{2}(4.595)=0.059\ {\rm eV}.$$

The sheet lies at a mean potential $+0.20$ V relative to the gate, which lowers its electron levels by 0.20 eV. Before this lowering, the level must have been at least $0.20+0.059\approx0.26$ eV above the Fermi level.

The charging limits itself. If the initial height is $x_0$, then $x=x_0-e|\Delta V|$ in this mean-potential model. Once $e|\Delta V|$ approaches $x_0$, further vacancies increasingly keep their electrons. The estimate omits local potential fluctuations, each vacancy's own image energy and the singly positive state. These need not be small. For an ideal gate under a hafnia half-space the image energy, $(2e)^2/(16\pi\kappa\varepsilon_0d)\approx0.07$ eV, is comparable with the two-electron cost $2x\approx0.12$ eV. It favours the $2+$ state, and it falls to about 0.03 eV with the gate screening of (d). Local fluctuations act the other way: close neighbours raise the potential at a vacancy, and independently placed point vacancies at $x_0=0.26$ eV leave several per cent neutral rather than 1%. The value 0.26 eV is therefore the threshold of this two-state mean-field model, and meeting it does not guarantee that real vacancies stay doubly positive. A different gate voltage changes the field between gate and sheet, and so changes $x$.

## (g) Use for a real stack

**Question.** Judge the inference for a TiN/hafnia/SiO2/silicon gate stack.

**Answer.** The layer thicknesses and $\kappa=20$ are roughly typical of such stacks; the vacancy depth of 1 nm is an assumption. With an ideal gate, the mean field between gate and sheet is $0.20\ {\rm V}/1.0\ {\rm nm}=2.0$ MV/cm at flatband, half of a rough breakdown field of 4 MV/cm; with the gate screening of (d) it is 0.9 MV/cm. Neither value by itself rules out the charge sheet, but the field in use depends on the gate bias: a gate voltage below flatband strengthens this field, and one moderately above flatband weakens it. A real metal is not an ideal conductor. The crude estimate in (d) moves the result from $1.1\times10^{13}$ to $5.0\times10^{12}$ cm⁻², but it shows only how large such a correction can be; its size and sign for TiN on hafnia are not fixed by that model. The unknown depth matters too. With an ideal gate, placing the sheet at 0.5 or 2.0 nm doubles or halves $N$; with the screening of (d), equation (4) gives $6.5\times10^{12}$ or $3.4\times10^{12}$ cm⁻² instead of $5.0\times10^{12}$ cm⁻².

Scavenging may also alter the gate work function or a dipole at an interface. If such a change supplied half of the $-0.20$ V, $N$ would be halved; if it supplied all of it, no charged vacancies would be needed. The value $1.1\times10^{13}$ cm⁻² is therefore a conditional estimate. An independent measurement of the depth or charge state would tighten it, provided that the work-function change and the gate response were also known.
